\textbf{Lecturer.} Let us compare partial pressures in two models, a Pd-like one with holes in the $d$ shell and an Ag-like one whose $d$ shell is full and whose $d$ bonding is zero. Let the crystal consist of equal, neutral, spherical atomic cells of radius $S$ and volume $\Omega=4\pi S^3/3$, with exchange and correlation in the local density approximation. Let $n_l(E)$ be the density of states per atom, both spins included. The general statement is
\begin{equation}
3P\Omega=-\frac{dU}{d\ln S}=-\sum_l\int^{E_F} n_l(E)\,\frac{\delta E}{\delta\ln S}\,dE .
\label{general}
\end{equation}
The symbol $\delta$ means that the potential inside the old radius $S_0$ stays frozen, while the thin shell added outside carries the potential $\varepsilon_{xc}$, the exchange-correlation energy per electron at the sphere surface.

\textbf{Student.} Why $\varepsilon_{xc}$? At the surface of the neutral sphere the potential in the Schr\"odinger equation is the exchange-correlation potential, which is a different function.

\textbf{Lecturer.} Inside, a small density change costs the full potential, because there we vary an existing density. The shell is new volume. Its exchange-correlation energy is $n\varepsilon_{xc}$ per volume, and its Coulomb potential is zero because the sphere is neutral. The total energy is stationary in the orbitals, so their relaxation does not enter at first order.

\textbf{Student.} Then show me a case I can differentiate by hand.

\textbf{Lecturer.} Use one radial function for each kind of electron, normalised by $\int_0^{S_0}\phi^2r^2dr=1$. The $s$ function is constant, so $S_0^3\phi_s^2=3$, and its energy is the band bottom $B_s$. The $d$ function has energy $C_d$, the band centre, and logarithmic derivative $-3$ at $S_0$. Define its mass $\mu_d$ by $S_0^3\phi_d^2(S_0)=2/\mu_d$.

Now enlarge the sphere. Continue the $s$ function as a constant and the $d$ function as $r^{-3}$. Both tails solve Laplace's equation for their $l$, so they carry no kinetic energy in the shell, and they keep their logarithmic derivatives. The shell adds to the norms
\begin{equation}
q_s=\left(\frac{S}{S_0}\right)^3-1,\qquad
q_d=\frac{2}{3\mu_d}\left[1-\left(\frac{S_0}{S}\right)^3\right].
\end{equation}
Each energy is a weighted mean of its old value and $\varepsilon_{xc}$:
\begin{equation}
B_s(S)=\frac{B_s+q_s\varepsilon_{xc}}{1+q_s},\qquad
C_d(S)=\frac{C_d+q_d\varepsilon_{xc}}{1+q_d}.
\end{equation}
At $S=S_0$ the derivatives are
\begin{equation}
-\frac{\delta B_s}{\delta\ln S}=3(B_s-\varepsilon_{xc}),\qquad
-\frac{\delta C_d}{\delta\ln S}=\frac{2(C_d-\varepsilon_{xc})}{\mu_d}.
\label{slopes}
\end{equation}

\textbf{Student.} You guessed the tail. The true $d$ function will readjust.

\textbf{Lecturer.} It will, but the energy is stationary under changes that keep the boundary condition, so the first derivative survives. Check it with a flat potential inside. The condition of logarithmic derivative $-3$ becomes $j_1(kS_0)=0$, and the normalisation integral then gives $S_0^3\phi_d^2(S_0)=2$, hence $\mu_d=1$. If the shell has the same flat potential, $C_d-\varepsilon_{xc}$ is proportional to $S^{-2}$, and its slope is the one in (\ref{slopes}).

\textbf{Student.} So far there are no bands.

\textbf{Lecturer.} Take the cubic fcc cell with four atoms and edge $L=(4\Omega)^{1/3}$, periodic, with $s$--$d$ mixing left out. The $sp$ electrons are plane waves of uniform density. Their lowest levels are $B_s$, with 2 states, and $B_s+t$, with 12 states, where
\begin{equation}
t=\frac{\hbar^2}{2m}\left(\frac{2\pi}{L}\right)^2\propto S^{-2}.
\end{equation}
For $d$ electrons, each of the five orbitals couples to its partners on the other three atoms by $-b$. Diagonalising the four-site matrix gives $C_d-3b$, with 10 states, and $C_d+b$, with 30 states. We impose $b\propto S^{-5}$: the coupling follows $S\phi_d^2(S)$, the tail gives $S\cdot S^{-6}$, and we hold the normalisation fixed.

Degenerate levels are filled evenly, so the atoms stay equal. Let $U_{kin}$ be the $sp$ energy per atom above $B_s$, and $U_{bond}$ the $d$ energy per atom relative to $C_d$. Summing the occupied levels in (\ref{general}) gives
\begin{equation}
3P_{sp}\Omega=3N_{sp}(B_s-\varepsilon_{xc})+2U_{kin},
\label{sp}
\end{equation}
\begin{equation}
3P_d\Omega=\frac{2N_d(C_d-\varepsilon_{xc})}{\mu_d}+5U_{bond}.
\label{d}
\end{equation}

\textbf{Student.} Holding the normalisation fixed looks like a trick to get the 5.

\textbf{Lecturer.} It is a premise of (\ref{d}). If you divide $b$ by the growing norm $1+q_d$, the factor becomes $5+2/\mu_d$. Either factor multiplies $U_{bond}$, so a full shell gives zero bond pressure in both versions.

\textbf{Student.} Pd has ten valence electrons, so its $d$ bonding is zero too?

\textbf{Lecturer.} Count the levels first. Assign ten electrons per atom to a Pd-like model and eleven to an Ag-like one. For both, assume $S_0=0.16$ nm, $\mu_d=5$, $b=0.8$ eV, $B_s$ lying 2.5 eV below $\varepsilon_{xc}$, and $C_d$ lying 0.5 eV above it. Then $t=8.97$ eV, and $C_d+b$ lies between $B_s$ and $B_s+t$.

The Pd-like cell has 40 electrons: 2 at $B_s$, 10 at $C_d-3b$ and 28 at $C_d+b$. So $N_{sp}=1/2$, $N_d=19/2$, $U_{kin}=0$ and
\begin{equation}
U_{bond}=\frac{-30b+28b}{4}=-\frac{b}{2}.
\end{equation}
The Ag-like cell has 44: both $d$ levels are full, with 2 electrons at $B_s$ and 2 at $B_s+t$. So $N_{sp}=1$, $N_d=10$, $U_{kin}=t/2$ and
\begin{equation}
U_{bond}=\frac{-30b+30b}{4}=0 .
\end{equation}
The terms of (\ref{sp}) and (\ref{d}), in eV per atom, are:

\begin{center}
\begin{tabular}{lrr}
Term & Pd-like & Ag-like\\
\hline
$3N_{sp}(B_s-\varepsilon_{xc})$ & $-3.75$ & $-7.50$\\
$2U_{kin}$ & $0$ & $8.97$\\
$2N_d(C_d-\varepsilon_{xc})/\mu_d$ & $1.90$ & $2.00$\\
$5U_{bond}$ & $-2.00$ & $0$\\
\hline
Sum & $-3.85$ & $3.47$
\end{tabular}
\end{center}

Dividing by three times the volume $\Omega$ gives $P=-12.0$ GPa for the Pd-like model and $P=10.8$ GPa for the Ag-like one. Differentiating the sum of the occupied levels directly gives the same two pressures. At this common radius the first model lowers its energy by contracting, the second by expanding.

\textbf{Student.} But the Ag-like $d$ shell still pushes. I thought vanishing $d$ bonding meant no $d$ pressure.

\textbf{Lecturer.} It removes the second term of (\ref{d}). The first term stays, and its sign is that of $C_d-\varepsilon_{xc}$. Here the centre lies above $\varepsilon_{xc}$, so the full shell is repulsive. With $C_d=\varepsilon_{xc}$ the $d$ pressure of a full shell would be zero.

\textbf{Student.} And the half $d$ hole per atom in the Pd-like model, does it matter mechanically?

\textbf{Lecturer.} Its bond pressure is $-6.23$ GPa. Let it act on a cubic solid with the stiffness of Pd: the room-temperature values compiled by D. N. Blaschke are $C_{11}=227.1$ GPa and $C_{12}=176.04$ GPa, so the bulk modulus is
\begin{equation}
K=\frac{C_{11}+2C_{12}}{3}=193\ \mathrm{GPa}.
\end{equation}
In linear elasticity the relative change of the edge length is one third of $P_{bond}/K$, here $-1.07$ per cent. This is the strain of the model's bond term. Fill the hole, and $U_{bond}$, the bond pressure and this strain go to zero together.